**Ballistic contact-resistance limit of a two-dimensional channel**

For a wide channel with one isotropic subband whose energy rises with \(k\), one valley and two spins, the program tests the ballistic limit \(RW=(h/2e^2)\pi/k_F\), where \(R\) is the two-terminal resistance, \(W\) the width, \(k_F=\sqrt{2\pi n}\) and \(n\) the sheet density. At \(10^{13}\) cm⁻² the formula gives 51.15 Ω µm for both contacts together, and a direct k-space integral at 20 K gives 51.16 Ω µm. Assertions compare the formula with such integrals for parabolic and nonparabolic bands, and test the corrections for temperature and mass anisotropy. A lattice calculation asserts that abrupt and rough contacts transmit less than the channel's mode count, while gradual contacts come within 2% of it. A Boltzmann calculation asserts the diffusive slope and an intercept between 1 and 1.06 times the ballistic value; the output is 1.042. Further assertions cover multiple reflections, a resistor ladder for the metal contact, subband gaps and the small effect of a 51 mV bias. For the rough indium-oxide parameters, the transmission-line estimate for both contacts is about 220 Ω µm, more than four times the limit.

## Numerical check

```python
# Result under test: for a wide 2D channel with one isotropic subband whose
# energy rises with k, one valley, spin degeneracy 2 and normal-metal contacts,
# the two-terminal resistance times width is at least
#     R*W = (h / 2e^2) * pi / kF,   kF = sqrt(2*pi*n),
# at low temperature and small bias. n: sheet density, kF: Fermi wavenumber,
# W: width. The value is the total for both contacts. SI units internally.
import numpy as np
from scipy.constants import h, hbar, e, m_e, k as kB
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, toeplitz
from scipy.special import expit

OHM_UM = 1e6                      # ohm m -> ohm um
density = 1e17                    # m^-2, equals 1e13 cm^-2
mass = 0.2 * m_e
thickness = 3e-9
mobility = 50e-4                  # m^2/Vs
channel_length = 40e-9
rho_c = 1e-12                     # ohm m^2, equals 1e-8 ohm cm^2
contact_length = 100e-9


def limit(n):
    """Ballistic resistance times width at zero temperature, ohm m."""
    return h / (2 * e**2) * np.pi / np.sqrt(2 * np.pi * n)


kF = np.sqrt(2 * np.pi * density)
EF = (hbar * kF)**2 / (2 * mass)
RW = limit(density)


def thermal_factor(n, T):
    """Thermal average of k(E)/kF at fixed density, parabolic band."""
    fermi = np.pi * hbar**2 * n / mass
    a = fermi / (kB * T)
    eta = a + np.log1p(-np.exp(-a))
    g = lambda z: np.sqrt(z / a) / (4 * np.cosh((z - eta) / 2)**2)
    low = max(0.0, eta - 40)
    return quad(g, low, eta)[0] + quad(g, eta, eta + 40)[0]


# --- Density and ballistic conductance straight from k-space integrals ---
def k_space(energy, mu, T, points=1500):
    kmax = 1.8 * kF
    dk = kmax / points
    k = (np.arange(points) + 0.5) * dk
    kx, ky = k[:, None], k[None, :]
    f = expit(-(energy(kx, ky) - mu) / (kB * T))
    n = 4 * 2 * f.sum() * dk**2 / (2 * np.pi)**2
    d = 1e-5 * kmax
    vx = (energy(kx + d, ky) - energy(kx - d, ky)) / (2 * hbar * d)
    flux = (vx * f * (1 - f)).sum() * dk**2 / (kB * T)
    return n, e**2 * 2 * 2 * flux / (2 * np.pi)**2


def parabolic(kx, ky):
    return hbar**2 * (kx**2 + ky**2) / (2 * mass)


def nonparabolic(kx, ky):
    alpha = 0.5 / e
    return (np.sqrt(1 + 4 * alpha * parabolic(kx, ky)) - 1) / (2 * alpha)


mass_ratio = 2.0                  # my / mx, with mx*my = mass^2


def elliptic(kx, ky):
    s = np.sqrt(mass_ratio)
    return hbar**2 * (kx**2 * s + ky**2 / s) / (2 * mass)


n_par, G_par = k_space(parabolic, EF, 20.0)
n_non, G_non = k_space(nonparabolic, EF, 20.0)
n_ell, G_ell = k_space(elliptic, EF, 20.0)
n_hot, G_hot = k_space(parabolic, EF, 300.0)
assert abs(n_par / density - 1) < 1e-3
assert abs(G_par * limit(n_par) - 1) < 1e-3
assert abs(G_non * limit(n_non) - 1) < 1e-3
assert abs(n_non / n_par - 1) > 0.03      # the band really differs
aniso = G_ell * limit(n_ell)
assert abs(aniso - mass_ratio**0.25) < 2e-3
assert abs(G_hot * limit(n_hot) - thermal_factor(n_hot, 300.0)) < 2e-3

# Leading low-temperature correction against the full thermal average
cold = 30.0
drop = 1 - thermal_factor(density, cold)
assert abs(drop / (np.pi**2 / 24 * (kB * cold / EF)**2) - 1) < 0.02
hot_factor = thermal_factor(density, 300.0)

# --- Quantum lattice strip: hopping -1, metal leads have a deeper band ---
sites, E_lat = 60, -3.7
H_y = -np.eye(sites, k=1) - np.eye(sites, k=-1)
eps_y, U = np.linalg.eigh(H_y)


def open_modes(potential):
    return int(np.sum(np.abs(E_lat - potential - eps_y) < 2))


def self_energy(potential):
    x = (E_lat - potential - eps_y) / 2
    root = np.sqrt(np.abs(1 - x**2))
    s = np.where(np.abs(x) < 1, x - 1j * root, x - np.sign(x) * root)
    return (U * s) @ U.T


def transmission(columns, lead_potential):
    sigma = self_energy(lead_potential)
    gamma = 1j * (sigma - sigma.conj().T)
    left = sigma
    G1n = None
    for i, v in enumerate(columns):
        A = E_lat * np.eye(sites) - H_y - np.diag(v) - left
        if i == len(columns) - 1:
            A = A - sigma
        g = np.linalg.inv(A)
        G1n = g if G1n is None else -G1n @ g
        left = g
    return np.trace(gamma @ G1n @ gamma @ G1n.conj().T).real


M_channel, M_metal = open_modes(0.0), open_modes(-1.0)
flat = np.zeros((60, sites))
T_same = transmission(flat, 0.0)
T_abrupt = transmission(flat, -1.0)
rough = flat.copy()
rng = np.random.default_rng(4)
rough[:3] = rng.uniform(-1, 1, (3, sites))
rough[-3:] = rng.uniform(-1, 1, (3, sites))
T_rough = transmission(rough, -1.0)
s = (np.arange(150) + 0.5) / 150
ramp = -0.5 * (1 + np.cos(np.pi * s))[:, None] * np.ones(sites)
T_smooth = transmission(np.vstack([ramp, flat, ramp[::-1]]), -1.0)
kF_lat = 2 * np.arcsin(np.sqrt(E_lat + 4) / 2)
assert abs(M_channel - kF_lat * (sites + 1) / np.pi) < 1
assert M_metal > 2 * M_channel
assert abs(T_same - M_channel) < 1e-6
assert T_abrupt < M_channel and T_rough < M_channel
assert 0.98 * M_channel < T_smooth < M_channel + 1e-3


# --- Boltzmann slab, isotropic scattering, perfectly absorbing contacts ---
# Lengths in mean free paths; flat collision source in each thin cell.
nodes, weights = np.polynomial.legendre.leggauss(160)
cos_t = np.cos((nodes + 1) * np.pi / 4)
w_t = weights * np.pi / 4


def escape(x):
    x = np.asarray(x, float)
    return (w_t * cos_t * np.exp(-x[..., None] / cos_t)).sum(-1)


def slab_transmission(L, dx=0.05):
    N = round(L / dx)
    E = escape(np.arange(N + 2) * dx)
    row = np.empty(N)
    row[0] = 2 * (dx * np.pi / 2 + E[1] - E[0])
    row[1:] = E[:N - 1] - 2 * E[1:N] + E[2:N + 1]
    source = E[:N] - E[1:N + 1]
    rho = np.linalg.solve(dx * np.eye(N) - toeplitz(row) / np.pi,
                          source / np.pi)
    return E[N] + rho @ source[::-1]


inv10, inv20 = 1 / slab_transmission(10), 1 / slab_transmission(20)
slope = (inv20 - inv10) / 10
intercept = inv10 - 10 * slope
assert abs(slope / (2 / np.pi) - 1) < 2e-3
assert 1.0 < intercept < 1.06
for L in (0.5, 1.0, 2.0, 5.0):
    assert abs(slab_transmission(L) * (1 + 2 * L / np.pi) - 1) < 0.05

# --- Two partly transmitting contacts: sum of all multiple reflections ---
Tc = 0.5
T_pair = sum(Tc**2 * (1 - Tc)**(2 * j) for j in range(100))
contact_factor = 1 + 2 * (1 - Tc) / Tc
assert abs(1 / T_pair - contact_factor) < 1e-12

# --- Diffusive channel and transmission-line contact ---
R_sheet = 1 / (density * e * mobility)
mfp = hbar * kF * mobility / e
lam = np.pi * mfp / 2
assert abs(RW / lam / R_sheet - 1) < 1e-10
L_T = np.sqrt(rho_c / R_sheet)
Rc_W = np.sqrt(rho_c * R_sheet) / np.tanh(contact_length / L_T)
cells = 20000
dx = contact_length / cells
ladder = rho_c / dx
for _ in range(cells - 1):
    ladder = 1 / (dx / rho_c + 1 / (ladder + R_sheet * dx))
assert abs(ladder / Rc_W - 1) < 1e-3


# --- Second subband from a finite-difference well ---
def subband_gap(t, barrier=None, points=600):
    box = t if barrier is None else 3 * t
    dz = box / (points + 1)
    z = (np.arange(points) + 1) * dz - box / 2
    V = np.zeros(points)
    if barrier is not None:
        V[np.abs(z) > t / 2] = barrier
    hop = hbar**2 / (2 * mass * dz**2)
    ev = eigh_tridiagonal(2 * hop + V, -hop * np.ones(points - 1),
                          eigvals_only=True, select='i',
                          select_range=(0, 1))
    return ev[1] - ev[0]


gap_hard = 3 * np.pi**2 * hbar**2 / (2 * mass * thickness**2)
assert abs(subband_gap(thickness) / gap_hard - 1) < 1e-3
gap_soft = subband_gap(thickness, 2.0 * e)
t_crit = np.sqrt(3 * np.pi / (2 * density))
assert abs(subband_gap(t_crit) / EF - 1) < 1e-3
assert gap_soft > EF

# --- Finite bias at fixed density, zero temperature ---
drive = 1e3                       # A/m, equals 1 mA/um
volt = drive * RW
u = e * volt / EF
bias_factor = quad(lambda x: np.sqrt(1 + u * x), -0.5, 0.5)[0]
assert 0.99 < bias_factor < 1

print(f"Sheet density: {density/1e4:.1e} cm^-2")
print(f"Mass (rough input): {mass/m_e:.2f} m_e")
print(f"h/(2e^2): {h/(2*e**2):.1f} ohm")
print(f"Fermi wavenumber: {kF*1e-9:.4f} nm^-1")
print(f"Fermi wavelength: {2*np.pi/kF*1e9:.2f} nm")
print(f"Fermi energy: {EF/e:.4f} eV")
print(f"Modes per width: {kF/np.pi*1e-6:.1f} per um")
print(f"Ballistic limit, both contacts: {RW*OHM_UM:.2f} ohm um")
print(f"Ballistic limit, per contact: {RW*OHM_UM/2:.2f} ohm um")
print(f"k-space integral, 20 K: {OHM_UM/G_par:.2f} ohm um")
print(f"Nonparabolic band, G times limit: {G_non*limit(n_non):.5f}")
print(f"Nonparabolic band, density: {n_non/1e4:.3e} cm^-2")
print(f"Lattice modes, channel / metal: {M_channel} / {M_metal}")
print(f"Lattice transmission, uniform: {T_same:.4f}")
print(f"Lattice transmission, gradual contacts: {T_smooth:.4f}")
print(f"Lattice transmission, abrupt contacts: {T_abrupt:.4f}")
print(f"Lattice transmission, rough contacts: {T_rough:.4f}")
print(f"kT/E_F at 300 K: {kB*300/EF:.4f}")
print(f"Limit at 300 K, same density: {RW/hot_factor*OHM_UM:.2f} ohm um")
print(f"Mass ratio my/mx: {mass_ratio:.1f}")
print(f"Conductance factor for this ratio: {aniso:.4f}")
print(f"Limit for this ratio: {RW/aniso*OHM_UM:.2f} ohm um")
print(f"Film thickness (rough input): {thickness*1e9:.1f} nm")
print(f"Subband gap, hard walls: {gap_hard/e:.3f} eV")
print(f"Subband gap, 2 eV barrier: {gap_soft/e:.3f} eV")
print(f"Hard-wall thickness where subband 2 fills: {t_crit*1e9:.2f} nm")
print(f"Drive current: {drive*1e-3:.1f} mA/um")
print(f"Ballistic voltage drop at this current: {volt*1e3:.1f} mV")
print(f"Resistance rise from this bias: {(1/bias_factor-1)*100:.2f} %")
print(f"Contact transmission (chosen): {Tc:.2f}")
print(f"Total with this transmission: {RW*contact_factor*OHM_UM:.1f} ohm um")
print(f"Mobility (rough input): {mobility*1e4:.0f} cm^2/Vs")
print(f"Sheet resistance: {R_sheet:.0f} ohm per square")
print(f"Mean free path: {mfp*1e9:.2f} nm")
print(f"Length lambda = pi*mfp/2: {lam*1e9:.2f} nm")
print(f"kF times mean free path: {kF*mfp:.2f}")
print(f"Boltzmann slope / (2/pi): {slope*np.pi/2:.4f}")
print(f"Boltzmann intercept / ballistic limit: {intercept:.4f}")
print(f"Boltzmann intercept: {intercept*RW*OHM_UM:.2f} ohm um")
print(f"Channel length (rough input): {channel_length*1e9:.0f} nm")
print(f"Channel part R_s*L: {R_sheet*channel_length*OHM_UM:.0f} ohm um")
print(f"Contact resistivity (rough input): {rho_c*1e4:.1e} ohm cm^2")
print(f"Contact length (rough input): {contact_length*1e9:.0f} nm")
print(f"Transfer length: {L_T*1e9:.2f} nm")
print(f"Transmission-line value per contact: {Rc_W*OHM_UM:.1f} ohm um")
print(f"Transmission-line value, both: {2*Rc_W*OHM_UM:.1f} ohm um")
print(f"Ratio of that total to the limit: {2*Rc_W/RW:.2f}")
print("OK")
```

Printed output:

```
Sheet density: 1.0e+13 cm^-2
Mass (rough input): 0.20 m_e
h/(2e^2): 12906.4 ohm
Fermi wavenumber: 0.7927 nm^-1
Fermi wavelength: 7.93 nm
Fermi energy: 0.1197 eV
Modes per width: 252.3 per um
Ballistic limit, both contacts: 51.15 ohm um
Ballistic limit, per contact: 25.58 ohm um
k-space integral, 20 K: 51.16 ohm um
Nonparabolic band, G times limit: 0.99990
Nonparabolic band, density: 1.060e+13 cm^-2
Lattice modes, channel / metal: 10 / 23
Lattice transmission, uniform: 10.0000
Lattice transmission, gradual contacts: 9.9999
Lattice transmission, abrupt contacts: 6.2337
Lattice transmission, rough contacts: 5.7839
kT/E_F at 300 K: 0.2160
Limit at 300 K, same density: 52.44 ohm um
Mass ratio my/mx: 2.0
Conductance factor for this ratio: 1.1891
Limit for this ratio: 43.02 ohm um
Film thickness (rough input): 3.0 nm
Subband gap, hard walls: 0.627 eV
Subband gap, 2 eV barrier: 0.422 eV
Hard-wall thickness where subband 2 fills: 6.86 nm
Drive current: 1.0 mA/um
Ballistic voltage drop at this current: 51.2 mV
Resistance rise from this bias: 0.19 %
Contact transmission (chosen): 0.50
Total with this transmission: 153.5 ohm um
Mobility (rough input): 50 cm^2/Vs
Sheet resistance: 12483 ohm per square
Mean free path: 2.61 nm
Length lambda = pi*mfp/2: 4.10 nm
kF times mean free path: 2.07
Boltzmann slope / (2/pi): 0.9996
Boltzmann intercept / ballistic limit: 1.0418
Boltzmann intercept: 53.29 ohm um
Channel length (rough input): 40 nm
Channel part R_s*L: 499 ohm um
Contact resistivity (rough input): 1.0e-08 ohm cm^2
Contact length (rough input): 100 nm
Transfer length: 8.95 nm
Transmission-line value per contact: 111.7 ohm um
Transmission-line value, both: 223.5 ohm um
Ratio of that total to the limit: 4.37
OK
```
